# How much oxygen can O2 carry across a pore under chromia?: a program that tests the result

```python
# Result under test: at Cr/Cr2O3 equilibrium near 1000 C the O2 striking a pore
# face, J = p/sqrt(2 pi m k T), brings far less than one oxide monolayer a year.
# p: pressure (Pa), m: particle mass (kg), T: temperature (K), J: flux (1/m2/s),
# dG: standard free energy (J/mol, 1 bar), a: chromium activity,
# ML: one close-packed oxygen plane of Cr2O3 (0001), counted in O atoms.
# All internal quantities are SI. Thermochemical inputs are rough values.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import dblquad
from scipy.optimize import brentq

k, h, R, NA, u = sc.k, sc.h, sc.R, sc.N_A, sc.atomic_mass
P0, YEAR = 1.0e5, sc.year
T = 1000.0 + 273.15
m_O, m_O2, m_Cr = 15.999*u, 31.998*u, 51.996*u
m_H2, m_H2O = 2.016*u, 18.015*u
m_CrO2 = m_Cr + m_O2


def dG_chromia(temp):
    return -1120e3 + 260.0*temp


def p_eq(temp, shift=0.0):
    return P0*np.exp(2*(dG_chromia(temp) + shift)/(3*R*temp))


def flux(p, m, temp=T):
    return p/np.sqrt(2*np.pi*m*k*temp)


# Oxygen planes and oxygen density of chromia from its hexagonal cell
a_hex, c_hex = 0.496e-9, 1.359e-9
cell_area = a_hex**2*np.sqrt(3)/2
ML = 3/cell_area
n_O = 18/(cell_area*c_hex)
n_O_from_mass = 3*5.2e3/((2*51.996 + 3*15.999)*u)
assert abs(n_O/n_O_from_mass - 1) < 0.03


def layers(o_flux):
    return o_flux*YEAR/ML


# Equilibrium pressure: minimize the free energy of a closed 1 m3 box
mp.mp.dps = 70


def box_energy(log_n):
    n = mp.e**log_n                      # mol of O2 left as gas, of 1 mol
    gas = n*R*T*(mp.log(n*R*T/P0) - 1)
    return gas + (1 - n)*mp.mpf(2)/3*dG_chromia(T)


lo, hi = mp.mpf(-80), mp.mpf(-5)
for _ in range(150):
    x1, x2 = lo + (hi - lo)/3, hi - (hi - lo)/3
    if box_energy(x1) < box_energy(x2):
        hi = x2
    else:
        lo = x1
p_min = float(mp.e**((lo + hi)/2)*R*T)
pO2 = p_eq(T)
assert abs(p_min/pO2 - 1) < 1e-8

# Impingement: quadrature over speed and angle of a Maxwell gas
v0 = np.sqrt(2*k*T/m_O2)
integral = dblquad(lambda th, s: s**3*np.exp(-s*s)*np.cos(th)*np.sin(th),
                   0, 9, 0, np.pi/2)[0]
J_quad = pO2/(k*T)*v0*2*np.pi*integral/np.pi**1.5
J_O2 = flux(pO2, m_O2)
assert abs(J_quad/J_O2 - 1) < 1e-7

# Two faces with partial sticking: follow the reflections one by one
for s1, s2 in [(1.0, 0.3), (0.2, 0.7), (0.05, 0.1)]:
    J1, J2 = 1.0, 0.4
    forward, backward = s1*J1, s2*J2
    net = 0.0
    for _ in range(3000):
        net += s2*forward - s1*backward
        forward *= (1 - s2)*(1 - s1)
        backward *= (1 - s1)*(1 - s2)
    formula = (J1 - J2)/(1/s1 + 1/s2 - 1)
    assert abs(net - formula) < 1e-10 and net <= J1

ml_O2 = layers(2*J_O2)
temps = [950.0, 1000.0, 1050.0]
ml_T = [layers(2*flux(p_eq(t + 273.15), m_O2, t + 273.15)) for t in temps]
ml_err = layers(2*flux(p_eq(T, 20e3), m_O2))
assert max(ml_T) < 1e-3 and ml_err < 1e-3
T_one = brentq(lambda t: np.log(layers(2*flux(p_eq(t), m_O2, t))), T, 2100)

# Atomic oxygen from partition functions; rotation and vibration of O2
cm = h*sc.c*100                          # energy of one wavenumber in 1/cm
D0, w_vib, B_rot = 5.117*sc.e, 1556*cm, 1.438*cm
q_elec_O = 5 + 3*np.exp(-158.3*cm/(k*T)) + np.exp(-227.0*cm/(k*T))
q_int = 3*(k*T/(2*B_rot))/(1 - np.exp(-w_vib/(k*T)))
N_odd = np.arange(1, 400, 2)
q_sum = 3*np.sum((2*N_odd + 1)*np.exp(-B_rot*N_odd*(N_odd + 1)/(k*T)))
q_sum *= np.sum(np.exp(-w_vib*np.arange(60)/(k*T)))
assert abs(q_sum/q_int - 1) < 0.003


def q_trans(m):
    return (2*np.pi*m*k*T/h**2)**1.5


K_diss = (q_trans(m_O)*q_elec_O)**2/(q_trans(m_O2)*q_int)
K_diss *= k*T*np.exp(-D0/(k*T))          # p_O^2/p_O2 in Pa
dG_O = -0.5*R*T*np.log(K_diss/P0)
# calorimetric road: 298 K enthalpy and entropies, mean heat capacities
dCp = 21.1 - 33.3/2
dH_cal = 249.2e3 + dCp*(T - 298.15)
dS_cal = 161.1 - 205.1/2 + dCp*np.log(T/298.15)
dG_O_cal = dH_cal - T*dS_cal
assert abs(dG_O - dG_O_cal) < 3e3        # mean heat capacities are rounded
p_O = np.sqrt(K_diss*pO2)
J_O = flux(p_O, m_O)
ml_O = layers(J_O)
assert ml_O > 100*ml_O2 and ml_O + ml_O2 < 1


# Source pressure needed when molecules and atoms both carry oxygen
def o_supply(p):
    return 2*flux(p, m_O2) + flux(np.sqrt(K_diss*p), m_O)


def source_pressure(o_flux):
    return np.exp(brentq(lambda y: np.log(o_supply(np.exp(y))/o_flux),
                         np.log(pO2), np.log(P0)))


need_um = n_O*1e-6/YEAR                  # O flux for 1 micrometre a year
p_need_ml = source_pressure(ML/YEAR)
p_need_um = source_pressure(need_um)

# Chromium vapour from the floor holds down the oxygen pressure at the wall,
# here for flight without gas collisions and the scale growth assumed below
p_Cr = P0*np.exp(-(395e3 - 145.0*T)/(R*T))
J_Cr = flux(p_Cr, m_Cr)
k_par, x_scale = 1e-17, 3e-6             # x^2 = 2 k_par t
J_need_Cr = (2/3)*n_O*k_par/x_scale


def wall_state(a_floor):
    a_wall = a_floor - J_need_Cr/J_Cr
    assert a_wall > 0
    root = brentq(lambda y: 2*np.log(a_wall) + 1.5*y - dG_chromia(T)/(R*T),
                  -90, 0)
    p_wall = P0*np.exp(root)
    assert abs(p_wall/(pO2*a_wall**(-4/3)) - 1) < 1e-8
    return a_wall, p_wall


a_w, p_w = wall_state(1.0)
a_alloy, p_alloy = wall_state(0.2)
ml_alloy = layers(o_supply(p_alloy))
assert layers(o_supply(p_w)) < 1 and ml_alloy < 1

# Direction of the oxide vapours CrO_n between floor and wall
ratio_n = {n: a_w*(p_w/pO2)**(n/2) for n in (1, 2, 3)}
for n, ratio in ratio_n.items():
    assert abs(ratio/(p_w/pO2)**(n/2 - 0.75) - 1) < 1e-8
assert ratio_n[1] < 1 < ratio_n[2] < ratio_n[3]
gross_CrO2, net_CrO2 = [], []
for dG_f in (-100e3, -150e3):
    p_CrO2 = pO2*np.exp(-dG_f/(R*T))
    gross_CrO2.append(layers(2*flux(p_CrO2, m_CrO2)))
    net_CrO2.append(gross_CrO2[-1]*(ratio_n[2] - 1))
assert max(net_CrO2) < 1

# Steam carrier: H2O inward, H2 outward, no net flow of hydrogen
K_w = np.exp((247.5e3 - 55.8*T)/(R*T))
rho_floor, rho_wall = K_w*np.sqrt(pO2/P0), K_w*np.sqrt(p_w/P0)
p_H2 = need_um/flux(rho_wall - rho_floor, m_H2O)
g = np.sqrt(m_H2/m_H2O)
balance = np.array([[1, -rho_wall*g, 0, 0], [0, 0, 1, -rho_floor*g],
                    [1, 1, -1, -1], [0, 0, 0, 1.0]])
scale = flux(p_H2, m_H2)
w1, h1, w2, h2 = np.linalg.solve(balance, [0, 0, 0, 1.0])
assert abs((w1 - w2)*scale/need_um - 1) < 2e-3


def free_path(p, d=0.36e-9):
    return k*T/(np.sqrt(2)*np.pi*d**2*p)


assert free_path(p_H2) > 1e-4            # collisionless in a 1 micrometre pore

# Contrast: nickel and its oxide at the same temperature
p_NiO = P0*np.exp(2*(-234e3 + 85.0*T)/(R*T))
um_NiO = 2*flux(p_NiO, m_O2)*YEAR/(4/(0.4177e-9)**3)*1e6
assert um_NiO > 1

print(f"temperature: {T:.2f} K")
print(f"dG chromia per mol Cr2O3: {dG_chromia(T)/1e3:.1f} kJ/mol")
print(f"O2 equilibrium pressure: {pO2:.2e} Pa = {pO2/P0:.2e} bar")
print(f"O2 molecules in 1 um^3 pore, mean: {pO2/(k*T)*1e-18:.2e}")
print(f"O2 impingement flux: {J_O2*1e-4:.1f} 1/(cm2 s)")
print(f"O2 molecules striking per year: {J_O2*YEAR*1e-4:.2e} 1/cm2")
print(f"O atoms in one monolayer: {ML*1e-4:.3e} 1/cm2")
print(f"thickness of one O layer: {c_hex/6*1e9:.4f} nm")
print(f"O density of chromia: {n_O*1e-6:.3e} 1/cm3")
print(f"O2 supply, upper bound: {ml_O2:.2e} ML/year")
print(f"years for one monolayer by O2: {1/ml_O2:.2e} years")
for t, value in zip(temps, ml_T):
    print(f"O2 supply at {t:.0f} C: {value:.2e} ML/year")
print(f"O2 supply if dG is 20 kJ/mol higher: {ml_err:.2e} ML/year")
print(f"temperature for 1 ML/year by O2 alone: {T_one - 273.15:.0f} C")
print(f"dG of O atom, partition functions: {dG_O/1e3:.1f} kJ/mol")
print(f"dG of O atom, calorimetric: {dG_O_cal/1e3:.1f} kJ/mol")
print(f"O atom pressure: {p_O:.2e} Pa")
print(f"pressure ratio O/O2: {p_O/pO2:.0f}")
print(f"O atom flux: {J_O*1e-4:.2e} 1/(cm2 s)")
print(f"O atom supply, upper bound: {ml_O:.2e} ML/year")
print(f"source O2 pressure for 1 ML/year (O2+O): {p_need_ml:.2e} Pa")
print(f"  relative to equilibrium: {p_need_ml/pO2:.2e}")
print(f"source O2 pressure for 1 um/year (O2+O): {p_need_um:.2e} Pa")
print(f"  relative to equilibrium: {p_need_um/pO2:.2e}")
print(f"monolayers in 1 um: {n_O*1e-6/ML:.0f}")
print(f"parabolic constant: {k_par*1e4:.1e} cm2/s")
print(f"scale thickness: {x_scale*1e6:.1f} um")
print(f"Cr vapour pressure: {p_Cr:.2e} Pa")
print(f"Cr vapour flux, largest: {J_Cr*1e-4:.2e} 1/(cm2 s)")
print(f"Cr flux used by scale growth: {J_need_Cr*1e-4:.2e} 1/(cm2 s)")
print(f"wall Cr activity, pure Cr floor: {a_w:.3f}")
print(f"wall O2 pressure/equilibrium, pure Cr: {p_w/pO2:.3f}")
print(f"wall Cr activity, floor activity 0.2: {a_alloy:.3f}")
print(f"wall O2 pressure/equilibrium, 0.2: {p_alloy/pO2:.1f}")
print(f"O2+O supply, floor activity 0.2: {ml_alloy:.2e} ML/year")
for n, ratio in ratio_n.items():
    print(f"CrO{n} pressure ratio wall/floor: {ratio:.3f}")
for e, gr, ne in zip((-100, -150), gross_CrO2, net_CrO2):
    print(f"CrO2 at dG {e} kJ/mol: gross {gr:.1e}, net {ne:.1e} ML/year")
print(f"O flux for 1 um/year: {need_um*1e-4:.2e} 1/(cm2 s)")
print(f"H2O/H2 ratio at the floor: {rho_floor:.2e}")
print(f"H2 pressure that carries 1 um/year: {p_H2:.2e} Pa")
print(f"mean free path at that pressure: {free_path(p_H2):.2f} m")
print(f"mean free path at 1 bar: {free_path(P0)*1e6:.2f} um")
print(f"Ni/NiO O2 pressure: {p_NiO:.2e} Pa")
print(f"NiO growth by O2, upper bound: {um_NiO:.0f} um/year")
print("all tests passed")
```

It prints:

```
temperature: 1273.15 K
dG chromia per mol Cr2O3: -789.0 kJ/mol
O2 equilibrium pressure: 2.63e-17 Pa = 2.63e-22 bar
O2 molecules in 1 um^3 pore, mean: 1.50e-15
O2 impingement flux: 34.4 1/(cm2 s)
O2 molecules striking per year: 1.08e+09 1/cm2
O atoms in one monolayer: 1.408e+15 1/cm2
thickness of one O layer: 0.2265 nm
O density of chromia: 6.217e+22 1/cm3
O2 supply, upper bound: 1.54e-06 ML/year
years for one monolayer by O2: 6.50e+05 years
O2 supply at 950 C: 8.78e-08 ML/year
O2 supply at 1000 C: 1.54e-06 ML/year
O2 supply at 1050 C: 2.17e-05 ML/year
O2 supply if dG is 20 kJ/mol higher: 5.42e-06 ML/year
temperature for 1 ML/year by O2 alone: 1301 C
dG of O atom, partition functions: 169.8 kJ/mol
dG of O atom, calorimetric: 170.8 kJ/mol
O atom pressure: 1.75e-13 Pa
pressure ratio O/O2: 6636
O atom flux: 3.22e+05 1/(cm2 s)
O atom supply, upper bound: 7.22e-03 ML/year
source O2 pressure for 1 ML/year (O2+O): 4.77e-13 Pa
  relative to equilibrium: 1.81e+04
source O2 pressure for 1 um/year (O2+O): 6.92e-08 Pa
  relative to equilibrium: 2.63e+09
monolayers in 1 um: 4415
parabolic constant: 1.0e-13 cm2/s
scale thickness: 3.0 um
Cr vapour pressure: 2.33e-04 Pa
Cr vapour flux, largest: 2.39e+14 1/(cm2 s)
Cr flux used by scale growth: 1.38e+13 1/(cm2 s)
wall Cr activity, pure Cr floor: 0.942
wall O2 pressure/equilibrium, pure Cr: 1.083
wall Cr activity, floor activity 0.2: 0.142
wall O2 pressure/equilibrium, 0.2: 13.5
O2+O supply, floor activity 0.2: 2.65e-02 ML/year
CrO1 pressure ratio wall/floor: 0.980
CrO2 pressure ratio wall/floor: 1.020
CrO3 pressure ratio wall/floor: 1.061
CrO2 at dG -100 kJ/mol: gross 1.2e-02, net 2.4e-04 ML/year
CrO2 at dG -150 kJ/mol: gross 1.4e+00, net 2.7e-02 ML/year
O flux for 1 um/year: 1.97e+11 1/(cm2 s)
H2O/H2 ratio at the floor: 2.82e-04
H2 pressure that carries 1 um/year: 9.94e-03 Pa
mean free path at that pressure: 3.07 m
mean free path at 1 bar: 0.31 um
Ni/NiO O2 pressure: 4.78e-06 Pa
NiO growth by O2, upper bound: 72 um/year
all tests passed
```
